# Integer Skyrmion Number of a Polarization Lattice, with Ambiguities Made Explicit: a program that tests the result

```python
"""Integer skyrmion number Q of a polarization lattice, with a certificate.
Result under test: Q = (sum of signed solid angles)/(4 pi) over lattice triangles
is the degree of the map site -> direction of P.  With
  gap G = min over squares of the distance from P = 0 to the hull of 4 corners,
Q is the same for both diagonals and for all site errors smaller than G.
P: polarization (uC/cm2), lengths in nm, x = first lattice index, y = second.
A site with unusable P is filled from its 8 neighbours only if their hull
stays away from P = 0; otherwise Q is reported as undecided."""
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize
from scipy.stats import chi2

rng = np.random.default_rng(7)


def dot(a, b):
    return np.sum(a * b, axis=-1)


def det3(a, b, c):
    return dot(a, np.cross(b, c))


def signed_area(T):
    """Signed solid angle of triangles T[..., corner, component]."""
    a, b, c = T[..., 0, :], T[..., 1, :], T[..., 2, :]
    la, lb, lc = (np.linalg.norm(v, axis=-1) for v in (a, b, c))
    den = la * lb * lc + dot(a, b) * lc + dot(b, c) * la + dot(c, a) * lb
    return 2 * np.arctan2(det3(a, b, c), den)


def lattice(L):
    """Corner indices of squares, and triangles for the two diagonals."""
    i = np.arange(L * L).reshape(L, L)
    sq = np.stack([i, np.roll(i, -1, 0), np.roll(i, (-1, -1), (0, 1)),
                   np.roll(i, -1, 1)], -1).reshape(-1, 4)
    main = np.concatenate([sq[:, [0, 1, 2]], sq[:, [0, 2, 3]]])
    anti = np.concatenate([sq[:, [0, 1, 3]], sq[:, [1, 2, 3]]])
    return sq, main, anti


def charge(P, tri):
    return signed_area(P[tri]).sum() / (4 * np.pi)


def integer_charge(P, tri):
    q = charge(P, tri)
    assert abs(q - round(q)) < 1e-8
    return int(round(q))


def shortest(points):
    """Shortest vector along the second-to-last axis."""
    k = np.argmin(dot(points, points), axis=-1)
    return np.take_along_axis(points, k[..., None, None], axis=-2)[..., 0, :]


def triangle_nearest(T):
    """Point of each flat triangle nearest to the origin."""
    A, B, C = T[..., 0, :], T[..., 1, :], T[..., 2, :]
    edges = ((A, B), (B, C), (C, A))
    found = []
    for S, E in edges:
        D = E - S
        t = np.clip(-dot(S, D) / np.maximum(dot(D, D), 1e-300), 0, 1)
        found.append(S + t[..., None] * D)
    N = np.cross(B - A, C - A)
    N2 = dot(N, N)
    foot = N * (dot(A, N) / np.maximum(N2, 1e-300))[..., None]
    inside = N2 > 1e-24 * np.max(np.abs(T)) ** 4
    for S, E in edges:
        inside = inside & (dot(N, np.cross(E - S, foot - S)) >= 0)
    found.append(np.where(inside[..., None], foot, A))
    return shortest(np.stack(found, axis=-2))


def hull_nearest(V):
    """Point nearest to the origin in the hull of V[set, point, component]."""
    m = V.shape[1]
    faces = np.array(list(combinations(range(m), 3)))
    best = shortest(triangle_nearest(V[:, faces]))
    tol = 1e-13 * np.max(np.abs(V)) ** 3
    for quad in combinations(range(m), 4):
        p, q, r, s = (V[:, j] for j in quad)
        w = np.stack([det3(q, r, s), -det3(p, r, s),
                      det3(p, q, s), -det3(p, q, r)])
        best[(w > tol).all(0) | (w < -tol).all(0)] = 0.0
    return best


def field_gap(P, sq):
    near = hull_nearest(P[sq])
    d = np.linalg.norm(near, axis=1)
    return d.min(), near[np.argmin(d)]


def status(gap, error_bound):
    return "certified" if gap > error_bound else "undecided"


# --- Solid angle against direct quadrature over the flat triangle ---
g, wg = np.polynomial.legendre.leggauss(80)
g, wg = (g + 1) / 2, wg / 2
U, Y = np.meshgrid(g, g, indexing="ij")
V2 = (1 - U) * Y
W = np.outer(wg * (1 - g), wg)
T = rng.normal(size=(400, 3, 3))
T = T[np.linalg.norm(triangle_nearest(T), axis=1) > 0.4][:60]
assert len(T) >= 20
worst_area = 0.0
for t in T:
    pts = t[0] + U[..., None] * (t[1] - t[0]) + V2[..., None] * (t[2] - t[0])
    quad = np.sum(W * np.linalg.det(t) / np.linalg.norm(pts, axis=-1) ** 3)
    worst_area = max(worst_area, abs(quad - signed_area(t)))
assert worst_area < 1e-5

# --- Half the area is the phase of a product of spin projectors ---
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
for t in T:
    n = t / np.linalg.norm(t, axis=1)[:, None]
    pr = [(np.eye(2) + np.einsum("k,kij->ij", v, pauli)) / 2 for v in n]
    z = np.trace(pr[0] @ pr[1] @ pr[2])
    assert abs(z / abs(z) - np.exp(0.5j * signed_area(t))) < 1e-9

# --- Area jump when a flat triangle passes through P = 0 ---
angles = np.array([0.1, 2.0, 4.3])
ring = np.stack([np.cos(angles), np.sin(angles), 0 * angles], 1)
ring *= np.array([1.0, 0.6, 1.7])[:, None]
lift = np.array([0, 0, 1e-7])
area_up, area_down = signed_area(ring + lift), signed_area(ring - lift)
assert abs(area_up - 2 * np.pi) < 1e-5 and abs(area_down + 2 * np.pi) < 1e-5
half = np.array([[1, 0, 0], [0.5, 0.8, 0], [-0.6, 0.7, 0]])
assert abs(signed_area(half + lift)) < 1e-5

# --- Distance to hulls against constrained minimization ---
for m in (4, 8):
    for _ in range(25):
        V = rng.normal(size=(m, 3)) + 1.5 * rng.normal(size=3)
        opt = minimize(lambda x: np.sum((x @ V) ** 2), np.full(m, 1 / m),
                       jac=lambda x: 2 * V @ (x @ V), method="SLSQP",
                       bounds=[(0, 1)] * m, options={"ftol": 1e-13, "maxiter": 500},
                       constraints={"type": "eq", "fun": lambda x: x.sum() - 1,
                                    "jac": lambda x: np.ones(m)})
        assert abs(opt.fun - np.sum(hull_nearest(V[None])[0] ** 2)) < 1e-5

# --- Random fields: area sum = preimage count; effect of the diagonal ---
sq12, main12, anti12 = lattice(12)
random_charges, diagonal_differs = [], 0
for _ in range(40):
    P = rng.normal(size=(144, 3))
    qa, qb = integer_charge(P, main12), integer_charge(P, anti12)
    a, b, c = (P[main12[:, j]] for j in range(3))
    D = det3(a, b, c)
    for u in rng.normal(size=(3, 3)):
        u = np.broadcast_to(u, a.shape)
        hit = ((det3(u, b, c) * D > 0) & (det3(a, u, c) * D > 0)
               & (det3(a, b, u) * D > 0))
        assert int(np.sum(np.sign(D[hit]))) == qa
    V = P[sq12]
    M = np.concatenate([V.transpose(0, 2, 1), np.ones((144, 1, 4))], axis=1)
    holds_zero = (np.linalg.inv(M)[:, :, 3] > 0).all(1)
    orient = np.sign(np.linalg.det(V[:, 1:] - V[:, :1]))
    assert qa - qb == -int(orient[holds_zero].sum())
    random_charges.append(qa)
    diagonal_differs += qa != qb
assert min(random_charges) < 0 < max(random_charges)

# --- Worked example: polar skyrmion, rough PbTiO3/SrTiO3 regime ---
L, cell, radius, width = 32, 0.4, 4.0, 0.5
P0, P_wall = 70.0, 30.0
sq, main, anti = lattice(L)
centre = np.array([L // 2 + 0.3, L // 2 + 0.2]) * cell


def skyrmion(wall_P, R, mid):
    x, y = np.indices((L, L)) * cell - np.asarray(mid)[:, None, None]
    r = np.hypot(x, y)
    s = (r - R) / width
    f = wall_P / np.cosh(s) / np.maximum(r, 1e-12)
    return np.stack([-f * y, f * x, P0 * np.tanh(s)], -1).reshape(-1, 3)


P = skyrmion(P_wall, radius, centre)
area_sum = charge(P, main)
Q = integer_charge(P, main)
G, nearest = field_gap(P, sq)
assert Q == -1 and integer_charge(P, anti) == Q and G > 0
n = (P / np.linalg.norm(P, axis=1)[:, None]).reshape(L, L, 3)
nx = (np.roll(n, -1, 0) - np.roll(n, 1, 0)) / 2
ny = (np.roll(n, -1, 1) - np.roll(n, 1, 1)) / 2
naive = det3(n, nx, ny).sum() / (4 * np.pi)

# Bilinear interpolation to a finer lattice keeps Q
k3 = 3
grid = P.reshape(L, L, 3)
fine = np.zeros((k3 * L, k3 * L, 3))
for i in range(k3):
    for j in range(k3):
        u, v = i / k3, j / k3
        fine[i::k3, j::k3] = ((1 - u) * (1 - v) * grid + u * (1 - v) * np.roll(grid, -1, 0)
                              + u * v * np.roll(grid, (-1, -1), (0, 1))
                              + (1 - u) * v * np.roll(grid, -1, 1))
assert integer_charge(fine.reshape(-1, 3), lattice(k3 * L)[1]) == Q

# Errors below the gap are harmless; the worst shift just above it is not
for _ in range(100):
    e = rng.normal(size=P.shape)
    e *= 0.999 * G / np.linalg.norm(e, axis=1)[:, None]
    assert integer_charge(P + e, main) == Q == integer_charge(P + e, anti)
below = [integer_charge(P - 0.999 * nearest, t) for t in (main, anti)]
above = [integer_charge(P - 1.001 * nearest, t) for t in (main, anti)]
assert below == [Q, Q] and above != [Q, Q]

# Wall component scan, including the Ising wall
scan = []
for pw in (0.0, 10.0, 20.0, 30.0, 40.0):
    F = skyrmion(pw, radius, centre)
    gap = field_gap(F, sq)[0]
    scan.append((pw, gap, str(integer_charge(F, main)) if gap > 1e-9 else "undefined"))
assert scan[0][1] < 1e-9 and all(s[2] == "-1" for s in scan[1:])


# --- One unusable site in the wall ---
def eight_neighbours(k):
    kx, ky = divmod(k, L)
    return [((kx + i) % L) * L + (ky + j) % L
            for i in (-1, 0, 1) for j in (-1, 0, 1) if (i, j) != (0, 0)]


site = int(np.argmin(np.linalg.norm(P, axis=1)))
around = eight_neighbours(site)
hole_gap = np.linalg.norm(hull_nearest(P[around][None])[0])
tiny_charges = []
for sign in (1, -1):
    F = P.copy()
    F[site] = sign * P[site] / np.linalg.norm(P[site])
    tiny_charges.append(integer_charge(F, main))
assert tiny_charges == [-1, 0]
star = main[(main == site).any(1)]
rest = area_sum - signed_area(P[star]).sum() / (4 * np.pi)
N_dir = 20000
j = np.arange(N_dir) + 0.5
zc, ph = 1 - 2 * j / N_dir, np.pi * (1 + 5 ** 0.5) * j
sphere = np.stack([np.sqrt(1 - zc**2) * np.cos(ph), np.sqrt(1 - zc**2) * np.sin(ph), zc], 1)
S = np.repeat(P[star][None], N_dir, axis=0)
S[:, star == site] = sphere[:, None, :]
Q_dir = rest + signed_area(S).sum(1) / (4 * np.pi)
assert np.max(np.abs(Q_dir - np.round(Q_dir))) < 1e-8
mean_Q = np.round(Q_dir).mean()
assert abs(mean_Q - rest) < 3e-3
assert hole_gap > 0
for weights in rng.dirichlet(np.ones(8), size=100):
    F = P.copy()
    F[site] = weights @ P[around]
    assert integer_charge(F, main) == Q == integer_charge(F, anti)

# --- Lost core of a one-cell bubble: the neighbours cannot decide ---
small_R = 0.45
core = (L // 2) * L + L // 2
B = skyrmion(P_wall, small_R, np.array([L // 2, L // 2]) * cell)
core_gap = np.linalg.norm(hull_nearest(B[eight_neighbours(core)][None])[0])
core_charges = []
for pz in (-2.0, 2.0):
    # the trial fill itself lies in the hull of the neighbours
    shifted = B[eight_neighbours(core)] - np.array([0, 0, pz])
    assert np.linalg.norm(hull_nearest(shifted[None])[0]) < 1e-9
    B[core] = [0, 0, pz]
    core_charges.append(integer_charge(B, main))
assert core_gap < 1e-9 and core_charges == [-1, 0]

# --- Sizes of neglected effects ---
temp, chi, snaps = 300.0, 100.0, 100
volume = (cell * 1e-9) ** 3
sigma = 100 * np.sqrt(sc.epsilon_0 * chi * sc.k * temp / volume)  # uC/cm2
factor = np.sqrt(chi2.ppf(0.99 ** (1 / L**2), 3))
eps_one, eps_avg = factor * sigma, factor * sigma / np.sqrt(snaps)
snaps_needed = int(np.ceil((eps_one / G) ** 2))
copies = 300
kept = []
for s in (sigma, sigma / np.sqrt(snaps)):
    kept.append(np.mean([integer_charge(P + s * rng.normal(size=P.shape), main) == Q
                         for _ in range(copies)]))
assert eps_avg < G and kept[1] == 1.0
wander = 0.3
smeared = np.mean([skyrmion(P_wall, radius, centre + wander * rng.normal(size=2))
                   for _ in range(400)], axis=0)
G_smeared = field_gap(smeared, sq)[0]
Q_smeared = integer_charge(smeared, main)
offset_field = G * 0.01 / (sc.epsilon_0 * chi) / 1e8  # MV/cm

print(f"Largest area error against quadrature: {worst_area:.1e} sr")
print(f"Areas just above/below P=0: {area_up:.4f} / {area_down:.4f} sr")
print(f"Random 12x12 fields: Q from {min(random_charges)} to {max(random_charges)}")
print(f"Random fields whose Q depends on the diagonal: {diagonal_differs} of 40")
print(f"Lattice: {L} x {L} cells of {cell} nm")
print(f"Skyrmion radius {radius} nm, wall width parameter {width} nm")
print(f"P0 = {P0} uC/cm2, wall component = {P_wall} uC/cm2")
print(f"Finite-difference charge: {naive:.4f}")
print(f"Signed-area sum / 4 pi: {area_sum:.10f}, Q = {Q}")
print(f"Gap G: {G:.2f} uC/cm2 = {G * 1e-6 * sc.c * 10:.3e} statC/cm2")
print("Nearest hull point (x,y,z): " + ", ".join(f"{v:.2f}" for v in nearest) + " uC/cm2")
print(f"Q (two diagonals) after worst shift 0.999 G: {below}")
print(f"Q (two diagonals) after worst shift 1.001 G: {above}")
for pw, gap, q in scan:
    print(f"Wall component {pw:.0f} uC/cm2: gap {gap:.2f} uC/cm2, Q {q}")
print(f"Weakest site |P|: {np.linalg.norm(P[site]):.2f} uC/cm2")
print(f"Q with that site at +1 / -1 uC/cm2 along its direction: {tiny_charges}")
print(f"Area sum / 4 pi without its triangles, one diagonal: {rest:.4f}")
print(f"Mean Q over {N_dir} directions of the site, same diagonal: {mean_Q:.4f}")
print(f"Gap of its 8-neighbour hull: {hole_gap:.2f} uC/cm2")
print(f"One-cell bubble radius: {small_R} nm, lost-core hull gap: {core_gap:.2f} uC/cm2")
print(f"Bubble Q with core P_z = -2 / +2 uC/cm2: {core_charges}")
print(f"Temperature {temp:.0f} K, rough susceptibility {chi:.0f}")
print(f"Thermal rms per component, one cell: {sigma:.1f} uC/cm2")
print(f"Factor from rms to 99% bound on all sites: {factor:.2f}")
print(f"Error bound, one snapshot: {eps_one:.1f} uC/cm2, {status(G, eps_one)}")
print(f"Error bound, {snaps} snapshots: {eps_avg:.1f} uC/cm2, {status(G, eps_avg)}")
print(f"Lost wall site at that bound: {status(hole_gap, eps_avg)} under the fill rule")
print(f"Lost bubble core at that bound: {status(core_gap, eps_avg)}")
print(f"Independent snapshots that bring the error bound below the noise-free G (noisy averages need more): {snaps_needed}")
print(f"Noisy copies with Q = -1 on one diagonal, one snapshot: {100 * kept[0]:.1f} % of {copies}")
print(f"Noisy copies with Q = -1, {snaps} snapshots: {100 * kept[1]:.1f} % of {copies}")
print(f"Wandering {wander} nm rms per axis: gap {G_smeared:.2f} uC/cm2, Q {Q_smeared}")
print(f"Linear-response field for a uniform offset G: {offset_field:.2f} MV/cm")
print("verified")
```

It prints:

```
Largest area error against quadrature: 1.3e-15 sr
Areas just above/below P=0: 6.2832 / -6.2832 sr
Random 12x12 fields: Q from -6 to 5
Random fields whose Q depends on the diagonal: 38 of 40
Lattice: 32 x 32 cells of 0.4 nm
Skyrmion radius 4.0 nm, wall width parameter 0.5 nm
P0 = 70.0 uC/cm2, wall component = 30.0 uC/cm2
Finite-difference charge: -0.6996
Signed-area sum / 4 pi: -1.0000000000, Q = -1
Gap G: 25.77 uC/cm2 = 7.727e+04 statC/cm2
Nearest hull point (x,y,z): -18.86, -17.57, -0.18 uC/cm2
Q (two diagonals) after worst shift 0.999 G: [-1, -1]
Q (two diagonals) after worst shift 1.001 G: [-1, 0]
Wall component 0 uC/cm2: gap 0.00 uC/cm2, Q undefined
Wall component 10 uC/cm2: gap 8.59 uC/cm2, Q -1
Wall component 20 uC/cm2: gap 17.18 uC/cm2, Q -1
Wall component 30 uC/cm2: gap 25.77 uC/cm2, Q -1
Wall component 40 uC/cm2: gap 34.37 uC/cm2, Q -1
Weakest site |P|: 30.01 uC/cm2
Q with that site at +1 / -1 uC/cm2 along its direction: [-1, 0]
Area sum / 4 pi without its triangles, one diagonal: -0.9709
Mean Q over 20000 directions of the site, same diagonal: -0.9710
Gap of its 8-neighbour hull: 17.79 uC/cm2
One-cell bubble radius: 0.45 nm, lost-core hull gap: 0.00 uC/cm2
Bubble Q with core P_z = -2 / +2 uC/cm2: [-1, 0]
Temperature 300 K, rough susceptibility 100
Thermal rms per component, one cell: 23.9 uC/cm2
Factor from rms to 99% bound on all sites: 5.09
Error bound, one snapshot: 121.9 uC/cm2, undecided
Error bound, 100 snapshots: 12.2 uC/cm2, certified
Lost wall site at that bound: certified under the fill rule
Lost bubble core at that bound: undecided
Independent snapshots that bring the error bound below the noise-free G (noisy averages need more): 23
Noisy copies with Q = -1 on one diagonal, one snapshot: 41.7 % of 300
Noisy copies with Q = -1, 100 snapshots: 100.0 % of 300
Wandering 0.3 nm rms per axis: gap 23.66 uC/cm2, Q -1
Linear-response field for a uniform offset G: 2.91 MV/cm
verified
```
